# Thickness–index uncertainty of ultrathin films

## 1. Premises and conventions

- A flat, homogeneous, isotropic, nonmagnetic film of thickness $d$ and real index $n$ lies on a half-space of real permittivity $\varepsilon_s$. The ambient has index 1. Write $\varepsilon=n^2$, with $\varepsilon>1$, $\varepsilon_s>1$ and $\varepsilon\neq\varepsilon_s$.
- Light of vacuum wavelength $\lambda$ arrives at angle $\varphi$, with $0<\varphi<90^\circ$. The time factor is $e^{+i\omega t}$.
- Shorthand: $x=2\pi d/\lambda$, $u=\sin^2\varphi$, $c=\cos\varphi$, $q=\sqrt{\varepsilon-u}$, $q_s=\sqrt{\varepsilon_s-u}$.
- The ellipsometric ratio is $\rho=r_p/r_s=\tan\psi\,e^{i\Delta}$. Its value $\rho_0$ on the bare substrate is known, as are $\varepsilon_s$, $\lambda$ and all angles.
- The data at angle $\varphi_j$, $j=1,\dots,m$, are the two real parts of $\ln(\rho/\rho_0)$:

$$Y=\ln\tan\psi-\ln\tan\psi_0,\qquad Z=\Delta-\Delta_0 .$$

- All $2m$ data carry independent errors of zero mean and the same standard deviation $s$. Since $d\ln\tan\psi=2\,d\psi/\sin2\psi$, an error $s$ in $Y$ is an error $\tfrac12 s\sin2\psi$ in $\psi$.
- No angle is the Brewster angle of the bare substrate, so $\rho_0\neq0$.

The unknowns are $d$ and $n$. The task is to find their standard deviations in linearised least squares as $d/\lambda\to0$ at fixed $s$, fixed $n$ and fixed angles.

## 2. Reflection with a film

Let $E$ and $H$ be the tangential field amplitudes. A forward wave has $H=\eta E$ and a backward wave has $H=-\eta E$. In units of the vacuum admittance,

$$\eta=q\ \ (s),\qquad \eta=\varepsilon/q\ \ (p),$$

and likewise $\eta_s$ for the substrate. For the ambient, $\eta_0=c$ for $s$ and $\eta_0=1/c$ for $p$.

Across the film a forward wave gains the phase factor $e^{-i\beta}$ and a backward wave $e^{+i\beta}$, with $\beta=xq$. Adding the two waves expresses the fields at the top through those at the bottom:

$$E_{\rm top}=\cos\beta\,E_{\rm bot}+\frac{i\sin\beta}{\eta}H_{\rm bot},\qquad H_{\rm top}=i\eta\sin\beta\,E_{\rm bot}+\cos\beta\,H_{\rm bot}.$$

The substrate carries a forward wave alone, so $H_{\rm bot}=\eta_sE_{\rm bot}$. In the ambient $E_{\rm top}=1+r$ and $H_{\rm top}=\eta_0(1-r)$, hence $r=(\eta_0E_{\rm top}-H_{\rm top})/(\eta_0E_{\rm top}+H_{\rm top})$. Insert the fields, divide by $\cos\beta$ and by the bare-substrate value $r_0=(\eta_0-\eta_s)/(\eta_0+\eta_s)$:

$$\frac{r}{r_0}=\frac{1+iaT}{1+ibT},\qquad T=\tan(xq),\tag{1}$$

$$a=\frac{\eta_0\eta_s/\eta-\eta}{\eta_0-\eta_s},\qquad b=\frac{\eta_0\eta_s/\eta+\eta}{\eta_0+\eta_s}.\tag{2}$$

A different sign convention for $r_p$ cancels in $\rho/\rho_0$. All of $a,b,T$ are real, so the logarithm of (1) splits at once:

$$Y=\left[\tfrac12\ln\frac{1+a^2T^2}{1+b^2T^2}\right]_p-\Big[\cdots\Big]_s,\qquad Z=\big[\arctan aT-\arctan bT\big]_p-\big[\cdots\big]_s .\tag{3}$$

$T$ is odd in $x$. Therefore **$Y$ is even and $Z$ is odd in $x$**. With $T=xq+O(x^3)$, each polarisation contributes

$$\text{to }Z:\ xq(a-b)+O(x^3),\qquad \text{to }Y:\ \tfrac12x^2q^2(a^2-b^2)+O(x^4).\tag{4}$$

From (2), over a common denominator,

$$a-b=\frac{2\eta_0(\eta_s^2-\eta^2)}{\eta(\eta_0^2-\eta_s^2)},\qquad a+b=\frac{2\eta_s(\eta_0^2-\eta^2)}{\eta(\eta_0^2-\eta_s^2)}.\tag{5}$$

## 3. Algebra for the p wave

Define one angle quantity and two film quantities,

$$D=u(\varepsilon_s+1)-\varepsilon_s,\qquad P=\varepsilon_s\Big(1-\frac1\varepsilon\Big),\qquad R=1-\frac{\varepsilon_s}{\varepsilon}.$$

$D=0$ is the Brewster condition $\tan^2\varphi=\varepsilon_s$, which is excluded. Direct expansion gives

$$\varepsilon_s-u-\frac{u\varepsilon_s}{\varepsilon}=uP-D,\qquad \varepsilon_s\Big(1-u-\frac u\varepsilon\Big)=uR-D.$$

With these, the differences of squared p admittances become

$$\eta_0^2-\eta_s^2=\frac{q_s^2-\varepsilon_s^2c^2}{c^2q_s^2}=\frac{(\varepsilon_s-1)D}{c^2q_s^2},$$

$$\eta_s^2-\eta^2=\frac{\varepsilon_s^2q^2-\varepsilon^2q_s^2}{q^2q_s^2}=\frac{\varepsilon(\varepsilon_s-\varepsilon)(uP-D)}{q^2q_s^2},$$

$$\eta_0^2-\eta^2=\frac{q^2-\varepsilon^2c^2}{c^2q^2}=-\frac{\varepsilon(\varepsilon-1)(uR-D)}{\varepsilon_s\,c^2q^2}.$$

For the s wave the same three differences are $1-\varepsilon_s$, $\varepsilon_s-\varepsilon$ and $1-\varepsilon$.

## 4. First order: one film number

Insert these into $q(a-b)$:

$$p:\ \frac{2c(\varepsilon_s-\varepsilon)}{\varepsilon_s-1}\,\frac{uP-D}{D},\qquad s:\ -\frac{2c(\varepsilon_s-\varepsilon)}{\varepsilon_s-1}.$$

In the difference $p-s$ the terms without $P$ cancel. Since $(\varepsilon_s-\varepsilon)P=\varepsilon_sf$ with $f$ as below,

$$Z=x\,f(n)\,A(\varphi)+O(x^3),\tag{6}$$

$$f=\frac{(\varepsilon_s-\varepsilon)(\varepsilon-1)}{\varepsilon},\qquad A=\frac{2c\,u\,\varepsilon_s}{(\varepsilon_s-1)D}.$$

The signal factors into a film part $J=xf(n)$ and an angle part $A$. The first-order sensitivities at angle $j$ are

$$\frac{\partial Z_j}{\partial x}=fA_j,\qquad \frac{\partial Z_j}{\partial n}=xf'A_j,\qquad f'=\frac{df}{dn}.$$

Their ratio $xf'/f$ is the same at every angle. The two columns of the first-order sensitivity matrix are parallel, its rank is 1, and added angles leave it at 1. To this order the data fix $J$ and leave $d$ and $n$ unseparated.

The real substrate permittivity enters here: it makes $f$ real, so that $J$ is one real number.

## 5. Second order: the separating term

From (5),

$$\tfrac12q^2(a^2-b^2)=2\eta_0\eta_s\frac{q^2}{\eta^2}\,\frac{(\eta_s^2-\eta^2)(\eta_0^2-\eta^2)}{(\eta_0^2-\eta_s^2)^2}.$$

Insert the differences of Section 3 and use $(\varepsilon_s-\varepsilon)(\varepsilon-1)=\varepsilon f$:

$$s:\ -\frac{2cq_s\,\varepsilon f}{(\varepsilon_s-1)^2},\qquad p:\ -\frac{2cq_s\,\varepsilon f}{(\varepsilon_s-1)^2}\,\frac{(uP-D)(uR-D)}{D^2}.$$

The difference $p-s$ contains

$$D^2-(uP-D)(uR-D)=uD(P+R)-u^2PR,\qquad PR=-\frac{\varepsilon_sf}{\varepsilon}.$$

Hence

$$Y=x^2\big[\,N f^2+M\,\varepsilon f(P+R)\,\big]+O(x^4),\tag{7}$$

$$M=\frac{2c\,q_s\,u}{(\varepsilon_s-1)^2D},\qquad N=\frac{u\varepsilon_s}{D}M,$$

where $M$ and $N$ depend on the angle and the substrate, not on the film. Now replace $x$ by $J/f$:

$$Y=J^2\big[N+M\,h(n)\big]+O(x^4),\qquad h=\frac{\varepsilon(P+R)}{f}=-\varepsilon_s\Big(\frac1P+\frac1R\Big).\tag{8}$$

The $N$ term repeats what $J$ already contains. The $M$ term carries new information through $h(n)$. Because $dP/d\varepsilon=dR/d\varepsilon=\varepsilon_s/\varepsilon^2$,

$$\frac{dh}{d\varepsilon}=\frac{\varepsilon_s^2}{\varepsilon^2}\Big(\frac1{P^2}+\frac1{R^2}\Big)=\frac{P^2+R^2}{f^2}.$$

With $d\varepsilon=2n\,dn$ and $J^2=x^2f^2$ this gives the sensitivity to $n$ at fixed $J$:

$$\left.\frac{\partial Y}{\partial n}\right|_J=2n\,w\,M\,x^2+O(x^4),\qquad w=P^2+R^2.\tag{9}$$

Since $\varepsilon>1$, $P>0$ and so $w>0$. Also $M\neq0$ at each admitted angle. The second-order separation is therefore present for every film index allowed by the premises.

## 6. Covariance

Take $(J,n)$ as fit parameters; the change from $(x,n)$ is regular for $x>0$ because $f\neq0$. The functions in (3) are analytic in $x$ and $n$ near $x=0$, so differentiation with respect to $n$ keeps the order of each remainder in $x$. The sensitivities are

| | $\partial/\partial J$ at fixed $n$ | $\partial/\partial n$ at fixed $J$ |
|---|---|---|
| $Z_j$ | $A_j+O(x^2)$ | $O(x^3)$ |
| $Y_j$ | $O(x)$ | $2nwM_jx^2+O(x^4)$ |

Linearised least squares with equal, independent errors has covariance $s^2G^{-1}$, where $G$ holds the sums of products of sensitivities over all data. Write $\|A\|^2=\sum_jA_j^2$ and $\|M\|^2=\sum_jM_j^2$. Then

$$G_{JJ}=\|A\|^2+O(x^2),\quad G_{Jn}=O(x^3),\quad G_{nn}=4n^2w^2\|M\|^2x^4+O(x^6).$$

**Index.** The variance is $\sigma_n^2=s^2/(G_{nn}-G_{Jn}^2/G_{JJ})$. The subtracted term is $O(x^6)$, two orders above the leading $x^4$. Thus

$$\boxed{\ \sigma_n=\frac{s}{2nw\|M\|x^2}\big[1+O(x^2)\big]=\frac{s}{8\pi^2\,n\,w\,\|M\|}\Big(\frac{\lambda}{d}\Big)^2\big[1+O(d^2/\lambda^2)\big]\ }\tag{10}$$

**Thickness.** From $x=J/f(n)$, a small error obeys

$$\frac{\delta d}{d}=\frac{\delta J}{J}-\frac{f'}{f}\,\delta n .$$

Its variance has three parts:

- The variance of $J$ is $s^2/\|A\|^2$ to leading order, and division by $J^2$ makes it $O(s^2x^{-2})$.
- The covariance of $J$ and $n$ is $-s^2G_{Jn}/\det G=O(s^2x^{-1})$, and division by $J$ makes it $O(s^2x^{-2})$.
- The index part is $(f'/f)^2\sigma_n^2=O(s^2x^{-4})$.

The index part leads when $f'\neq0$. Since $f=1+\varepsilon_s-\varepsilon-\varepsilon_s/\varepsilon$,

$$\boxed{\ \frac{\sigma_d}{d}=\left|\frac{f'}{f}\right|\sigma_n\big[1+O(d^2/\lambda^2)\big]\propto s\Big(\frac{\lambda}{d}\Big)^2,\qquad f'=2n\Big(\frac{\varepsilon_s}{\varepsilon^2}-1\Big)\ }\tag{11}$$

**Consequences.**

- Halving $d$ at fixed noise multiplies the leading $\sigma_n$ and $\sigma_d/d$ by 4.
- More angles raise $\|M\|$ and lower the prefactor. The exponent 2 stays.
- At $\varepsilon^2=\varepsilon_s$ one has $f'=0$. There the thickness follows from $J$ directly and $\sigma_d/d=s/(\|A\||J|)$ to leading order, which scales as $s\lambda/d$. The index still obeys (10).
- If $n$ is known, the single parameter $x$ has information $f^2\|A\|^2/s^2$ to leading order, so

$$\sigma_d^{(n\ \rm known)}=\frac{\lambda s}{2\pi|f|\,\|A\|},\tag{12}$$

independent of $d$. The quadratic blow-up comes from fitting $n$ together with $d$.

## 7. Numerical illustration

Take a model gate oxide on a lossless model semiconductor at $\lambda=$ 633 nm. The film index $n=$ 1.46 and the substrate permittivity $\varepsilon_s=$ 15 are assumed. The angles are 60°, 65° and 70°, and the noise is $s=$ 0.0001 in each component of $\ln(\rho/\rho_0)$. All results below belong to this model.

The film quantities are $f=$ 6.83, $f'=$ 6.72 and $w=$ 99.9. The angle sums are $\|A\|=$ 0.885 and $\|M\|=$ 0.0158.

The columns marked "law" use (10) and (11) without their correction terms. The columns marked "full" use the unexpanded derivatives of (3) in the same linearised least squares.

| $d$ (nm) | $\sigma_n$, law | $\sigma_n$, full | $\sigma_d/d$, law | $\sigma_d/d$, full |
|---|---|---|---|---|
| 1 | 0.220 | 0.220 | 0.216 | 0.216 |
| 2 | 0.0549 | 0.0551 | 0.0540 | 0.0542 |
| 5 | 0.00879 | 0.00893 | 0.00864 | 0.00881 |
| 10 | 0.00220 | 0.00234 | 0.00216 | 0.00232 |

At 1 nm the ratio of the full value to the law is 1.00 for $\sigma_n$ and 1.00 for $\sigma_d/d$. Here $f'/f>0$, so by the error relation above (11) an index that is fitted too high goes with a thickness that is fitted too low.

With $n$ held at its assumed value, (12) gives $\sigma_d=$ 0.00167 nm. With $n$ fitted as well, the full calculation at 1 nm gives $\sigma_d=$ 0.216 nm, larger by a factor of 130.